## Worst read path when cells share sense amplifiers

### Premises and conventions

A memory has $A$ sense amplifiers, each serving its own $K$ cells, so that it holds $N=AK$ cells. All cells store the same data value, and each is read once. At the strobe, cell $j$ of amplifier $i$ supplies the bitline signal $V_0-Y_{ij}$, where $V_0$ is the nominal signal and $Y_{ij}$ is the deficit of the cell. The amplifier needs a signal of at least $X_i$, its input-referred offset counted positive when it opposes the signal. The read fails when $X_i+Y_{ij}>V_0$, and the worst read path is set by

$$M=\max_{i,j}\,(X_i+Y_{ij}).$$

The premises are:

1. The $X_i$ are normal with mean zero and standard deviation $\sigma_a>0$.
2. The $Y_{ij}$ are normal with mean zero and standard deviation $\sigma_c>0$.
3. All $X_i$ and $Y_{ij}$ are mutually independent. Sums on the same amplifier are nevertheless correlated, because they share $X_i$.

Logarithms are natural. Define

$$\sigma^2=\sigma_a^2+\sigma_c^2,\qquad r=\frac{\sigma_a^2}{\sigma^2},\qquad L=\ln N,\qquad \alpha=\frac{\ln A}{\ln N}.$$

"Leading" refers to the following limit. Fix integers $A_0,K_0\ge 2$ and let $A=A_0^n$, $K=K_0^n$ with $n\to\infty$ at fixed spreads. Then $L\to\infty$, while $\alpha$ keeps the same value in $(0,1)$ for every $n$. A given memory is the member $n=1$ of its own family.

**Result.** In probability, $M/\sqrt{2L}\to m_*$, with

$$m_*=\begin{cases}\sigma, & r\le\alpha,\\[2pt] \sigma_a\sqrt{\alpha}+\sigma_c\sqrt{1-\alpha}, & r>\alpha.\end{cases}$$

Since $\alpha L=\ln A$ and $(1-\alpha)L=\ln K$, the leading worst sum $m_*\sqrt{2L}$ is

$$M_{\rm lead}=\begin{cases}\sqrt{2(\sigma_a^2+\sigma_c^2)\ln(AK)}, & \dfrac{\sigma_a^2}{\sigma_a^2+\sigma_c^2}\le\dfrac{\ln A}{\ln(AK)},\\[10pt] \sigma_a\sqrt{2\ln A}+\sigma_c\sqrt{2\ln K}, & \text{otherwise.}\end{cases}$$

The proof bounds $M$ from below and from above and shows that the two bounds meet.

### Step 1: the normal tail

Let $Z$ be standard normal with density $\varphi(z)=e^{-z^2/2}/\sqrt{2\pi}$. For $z\ge0$, Markov's inequality applied to $e^{zZ}$ gives

$$P(Z>z)\le e^{-z^2}\,E\,e^{zZ}=e^{-z^2/2}.$$

For a lower bound, let $g(z)=P(Z>z)-z\varphi(z)/(1+z^2)$. Using $\varphi'=-z\varphi$,

$$\frac{d}{dz}\frac{z\varphi}{1+z^2}=\varphi\left[\frac{2}{(1+z^2)^2}-1\right],\qquad g'(z)=-\frac{2\varphi(z)}{(1+z^2)^2}<0.$$

Because $g$ decreases and tends to zero at infinity, it is positive. Hence $P(Z>z)>z\varphi(z)/(1+z^2)$ for $z>0$. Put $z=\sqrt{2cL}$ with fixed $c>0$. The factor multiplying $e^{-cL}$ in the lower bound is algebraic in $L$, so its logarithm is $o(L)$, and the two bounds together give

$$P\big(Z>\sqrt{2cL}\big)=e^{-cL+o(L)}.$$

### Step 2: lower bound on the worst sum

Choose fixed $u,v>0$ with $u<\alpha$ and $u+v<1$. Call amplifier $i$ critical if $X_i>\sigma_a\sqrt{2uL}$ and at least one of its cells has $Y_{ij}>\sigma_c\sqrt{2vL}$. By step 1 the two single-variable probabilities are

$$p_a=e^{-uL+o(L)},\qquad p_c=e^{-vL+o(L)}.$$

By independence, an amplifier is critical with probability $p_a\pi$, where

$$\pi=1-(1-p_c)^K\ge 1-e^{-Kp_c}\ge\tfrac12\min(1,Kp_c).$$

The last inequality holds because $1-e^{-t}$ is concave, so that it lies above its chord $(1-e^{-1})t$ on $[0,1]$. It increases beyond $t=1$, and $1-e^{-1}>\tfrac12$.

Different amplifiers have independent offsets and cells. The probability that none is critical is therefore

$$(1-p_a\pi)^A\le e^{-Ap_a\pi},\qquad Ap_a\pi\ge\tfrac12\min(Ap_a,\,Np_ap_c)=e^{L\min(\alpha-u,\;1-u-v)+o(L)}.$$

Both $\alpha-u$ and $1-u-v$ are positive, so $Ap_a\pi\to\infty$ and a critical amplifier exists with probability tending to one. Its critical cell gives

$$M>\big(\sigma_a\sqrt u+\sigma_c\sqrt v\big)\sqrt{2L}$$

with probability tending to one.

### Step 3: the best lower bound

The bound increases with $v$, so let $v$ approach $1-u$ from below. It remains to find the supremum over $0<u<\alpha$ of

$$f(u)=\sigma_a\sqrt u+\sigma_c\sqrt{1-u}.$$

The function is strictly concave. The condition $f'(u)=0$ reads $\sigma_a/\sqrt u=\sigma_c/\sqrt{1-u}$, whose solution is $u=r$. There

$$f(r)=\frac{\sigma_a^2}{\sigma}+\frac{\sigma_c^2}{\sigma}=\sigma.$$

- If $r\le\alpha$, values $u<\alpha$ come arbitrarily close to $r$, and the supremum is $\sigma$.
- If $r>\alpha$, $f$ increases on $(0,\alpha)$, and the supremum is $f(\alpha)=\sigma_a\sqrt\alpha+\sigma_c\sqrt{1-\alpha}$.

In both cases the supremum is $m_*$. For every $\varepsilon>0$, therefore, $M>(m_*-\varepsilon)\sqrt{2L}$ with probability tending to one.

### Step 4: upper bound for $r\le\alpha$

Each sum $X_i+Y_{ij}$ is normal with standard deviation $\sigma$. The union bound, which does not require independent sums, and step 1 give for every $\varepsilon>0$

$$P\big(M>(1+\varepsilon)\sigma\sqrt{2L}\big)\le N e^{-(1+\varepsilon)^2L}=e^{-(2\varepsilon+\varepsilon^2)L}\to0.$$

This matches step 3 and proves the first branch.

### Step 5: upper bound for $r>\alpha$

Here the limited number of amplifiers must enter. For $\delta>0$ let

$$b=\sigma_a\sqrt{2(\alpha+\delta)L},\qquad w=b+\sigma_c\sqrt{2(1-\alpha+\delta)L}.$$

By the union bound over the $A=e^{\alpha L}$ amplifiers, some offset exceeds $b$ with probability at most $e^{\alpha L-(\alpha+\delta)L}=e^{-\delta L}$.

If no offset exceeds $b$, then $M>w$ requires a cell with $X\le b$ and $X+Y>w$. For any $\lambda,\mu\ge0$ the indicator of this event is at most $e^{\lambda(X+Y-w)+\mu(b-X)}$, because both exponents are nonnegative on the event. Taking the expectation with $E\,e^{tX}=e^{t^2\sigma_a^2/2}$ and $E\,e^{tY}=e^{t^2\sigma_c^2/2}$,

$$P(X\le b,\;X+Y>w)\le\exp\left[-\lambda w+\mu b+\tfrac12(\lambda-\mu)^2\sigma_a^2+\tfrac12\lambda^2\sigma_c^2\right].$$

Choose

$$\lambda=\frac{w-b}{\sigma_c^2},\qquad \mu=\lambda-\frac{b}{\sigma_a^2}.$$

Then $-\lambda w+\mu b=-(w-b)^2/\sigma_c^2-b^2/\sigma_a^2$, and the two quadratic terms return half of each square. The exponent becomes

$$-\frac{b^2}{2\sigma_a^2}-\frac{(w-b)^2}{2\sigma_c^2}=-(\alpha+\delta)L-(1-\alpha+\delta)L=-(1+2\delta)L.$$

The choice is allowed if $\mu\ge0$, that is, if

$$\frac{\sqrt{1-\alpha+\delta}}{\sigma_c}\ge\frac{\sqrt{\alpha+\delta}}{\sigma_a}.$$

At $\delta=0$ this is equivalent to $\sigma_a^2(1-\alpha)\ge\sigma_c^2\alpha$, or $r\ge\alpha$. Since $r>\alpha$ strictly, the inequality persists for all sufficiently small $\delta>0$. Summing over the $N=e^L$ cells and adding the probability of an offset above $b$,

$$P(M>w)\le e^{-\delta L}+e^{-2\delta L}\to0.$$

As $\delta\to0$, $w/\sqrt{2L}$ tends to $\sigma_a\sqrt\alpha+\sigma_c\sqrt{1-\alpha}=m_*$. With step 3 this proves the second branch. At $r=\alpha$ one has $\sigma_a=\sigma\sqrt\alpha$ and $\sigma_c=\sigma\sqrt{1-\alpha}$, so the two branches join continuously. $\blacksquare$

### Step 6: failure probability at finite size

Given $X_i=\sigma_a x$, the $K$ cells of an amplifier are independent. With $\Phi$ the standard normal distribution function, the probability that at least one of its sums exceeds $V_0$ is

$$q(V_0)=\int_{-\infty}^{\infty}\varphi(x)\left[1-\Phi\left(\frac{V_0-\sigma_a x}{\sigma_c}\right)^{K}\right]dx.$$

Independence of the amplifiers then gives $P(M>V_0)=1-[1-q(V_0)]^A$ under premises 1–3, without a limit.

### Illustration: a 64 Mb cache with 128 cells per amplifier

With 1 Mb $=2^{20}$ bits, the cache has $N=2^{26}$ cells and $A=2^{19}$ amplifiers, each with $K=2^7$ cells. The model assumes $\sigma_a=$ 12 mV and $\sigma_c=$ 5 mV. Then

- $r=$ 0.852, and
- $\alpha=19/26=$ 0.731.

Since $r>\alpha$, the second branch applies:

$$M_{\rm lead}=\sigma_a\sqrt{2\ln A}+\sigma_c\sqrt{2\ln K}.$$

The amplifier term is 61.6 mV and the cell term is 15.6 mV, so $M_{\rm lead}=$ 77.2 mV. The first-branch expression would give the larger value 78.0 mV. At the same $\sigma_c$, the branches meet at $\sigma_a=\sigma_c\sqrt{\ln A/\ln K}=$ 8.24 mV.

If the nominal signal $V_0$ equals $M_{\rm lead}$, the formula of step 6 gives a probability of 0.039 that the model cache contains at least one failing read path. This probability is below one half, so the median of the worst sum lies below $M_{\rm lead}$ in this cache.